# Charging Energy of a 50 nm Magnetic Tunnel Junction

## Problem

In a voltage-controlled magnetic memory cell, an electric field across an MgO barrier changes the magnetic anisotropy of a thin metal layer next to it. The cell is a circular tunnel junction of diameter 50 nm with a barrier 1.5 nm thick, and the write pulse is 1 V high and 1 ns long. Take the static relative permittivity of MgO as roughly 9.8.

(a) How much energy does a constant-voltage supply deliver in charging the bare junction, and where does that energy go?

(b) How far do the field at the rim and the imperfect screening in the metal electrodes move the result?

(c) How does the charging energy compare with the energy lost to tunnelling leakage during the pulse, and with the energy needed to charge the wiring? Use a resistance-area product of 500 Ω µm² and a wire 10 µm long with 0.2 fF/µm, both rough values.

## Solution

### (a) The charging energy

**Capacitance.** Let $R=25$ nm be the radius of the disk, $A=\pi R^2$ its area, $d$ the barrier thickness and $V$ the voltage. Since $d$ is much smaller than $R$, take the field in the barrier as uniform, $F=V/d$, and for now treat the electrodes as ideal conductors. Apply Gauss's law to a flat box with one face inside the metal, where the field vanishes, and the other in the barrier. The charge per area on the plate is then $\varepsilon_0\varepsilon_r F$, so

$$Q=\varepsilon_0\varepsilon_r\frac{V}{d}A,\qquad C=\frac{Q}{V}=\frac{\varepsilon_0\varepsilon_r\pi R^2}{d}.$$

**Energy balance.** The supply is connected abruptly through a driver, which may be any dissipative element, and holds its own voltage at $V$. While a current $i=dq/dt$ flows, the supply delivers the power $Vi$. Because $V$ is constant, it comes out of the integral:

$$E_{\rm supply}=\int Vi\,dt=V\int_0^Q dq=VQ=CV^2 .$$

The junction does not store all of this. When it holds charge $q$, its voltage is $q/C$, and adding $dq$ stores $(q/C)\,dq$. Hence

$$E_{\rm stored}=\int_0^Q\frac{q}{C}\,dq=\frac{Q^2}{2C}=\frac12CV^2 .$$

The rest, $CV^2-\tfrac12CV^2=\tfrac12CV^2$, is heat in the driver. The driver's resistance appears nowhere in this argument. It sets how long charging takes, but not how much heat is produced once charging is complete.

A numerical integration of the circuit was made for two drivers. One was a constant resistor; the other turned on gradually and had a conductance that rose with the voltage across it. In both cases the supply delivered 1.0000 and the driver dissipated 0.5000, in units of $CV^2$.

When the junction is later discharged to ground, the stored half becomes heat as well. The cost of one complete pulse is therefore $CV^2$, provided that no charge is returned to the supply. A driver that recovers charge, or one that raises the voltage in steps from several supplies, is outside this assumption and can cost less.

**Numbers.** The area is $A=\pi(25\ \text{nm})^2=1963\ \text{nm}^2$. In SI units,

$$C=\frac{(8.854\times10^{-12})(9.8)(1.963\times10^{-15})}{1.5\times10^{-9}}\ \text{F}
=1.14\times10^{-16}\ \text{F}=0.114\ \text{fF}.$$

At 1 V this gives

$$E=CV^2=0.114\ \text{fJ},$$

or **roughly 0.1 fJ**, which is 709 eV. About 0.057 fJ is stored and the same amount is heat in the driver.

The charge on one plate is $CV/e$, or 709 electrons. The two figures agree because each electron passing through a 1 V supply receives 1 eV.

The word "diameter" matters. The area grows as $R^2$, so a disk of *radius* 50 nm would need four times the energy, 0.454 fJ.

**Scaling.** At fixed voltage, a thicker barrier lowers $C$ and so lowers the energy. However, the magnetic effect depends on the field. Substituting $V=Fd$ gives

$$CV^2=\frac{\varepsilon_0\varepsilon_rA}{d}(Fd)^2=\varepsilon_0\varepsilon_rAF^2d .$$

At fixed field and area, and with ideal plates, the energy therefore *rises* in proportion to the thickness. Doubling $d$ halves the capacitance but requires twice the voltage, and the voltage enters squared.

### (b) Corrections to the capacitance

**Field at the rim.** Some field lines leave the outer face of one plate, pass around the rim and end on the outer face of the other. To see how large this effect is, look at a distance $s$ from the rim with $d\ll s\ll R$. From there the rim looks straight, and the two plates look like a single sheet with potential $+V/2$ on its upper face and $-V/2$ on its lower face. Let $\theta$ be the angle around the rim, running from 0 on the upper face to $2\pi$ on the lower. The potential

$$\phi=\frac V2-\frac{V\theta}{2\pi}$$

satisfies Laplace's equation and has the correct value on both faces. The field at the upper face is

$$-\frac1s\frac{\partial\phi}{\partial\theta}=\frac{V}{2\pi s}.$$

Assume first that the surroundings have the same permittivity $\varepsilon=\varepsilon_0\varepsilon_r$ as the barrier. The charge density on the outer face is then $\varepsilon V/(2\pi s)$. Multiplying by the rim length $2\pi R$ and integrating between the two limits of validity gives

$$\Delta Q\approx\int_d^R\frac{\varepsilon V}{2\pi s}\,2\pi R\,ds=\varepsilon VR\ln\frac Rd .$$

Division by $Q=\varepsilon V\pi R^2/d$ gives the relative correction

$$\frac{\Delta Q}{Q}\approx\frac{d}{\pi R}\ln\frac Rd .$$

This argument fixes the logarithm, but not the constant that accompanies it, because the limits of the integral are known only in order of magnitude. Kirchhoff's formula for two thin disks, quoted here without derivation, supplies the constant:

$$\frac{C_{\rm edge}}{C}\approx1+\frac{d}{\pi R}\left[\ln\frac{16\pi R}{d}-1\right].$$

Here $d/(\pi R)=0.0191$ and $\ln(16\pi R/d)=6.73$, so the factor is $1+0.0191\times5.73=1.109$. The value does not rest on the quoted formula alone: a numerical solution of the integral equation for the charge on two thin coaxial disks gives 1.113. The energy rises by about 11%, to 0.126 fJ.

If the surroundings have a lower permittivity than MgO, this correction is smaller for thin disks. Thick electrodes have side walls that also carry charge, which increases it. The 11% is thus an indication of size and not a bound for a real pillar.

**Screening in the electrodes.** In a real metal the surface charge occupies a layer of finite thickness, and part of the voltage drops there. Let $\phi(x)$ be the potential at depth $x$ in an electrode, measured from its value deep inside. A positive $\phi$ lowers the electron energies by $e\phi$. With $g$ electron states per energy and volume at the Fermi level, a small $\phi$ draws in $ge\phi$ extra electrons per volume, whose charge density is $-e^2g\phi$. Poisson's equation becomes

$$\varepsilon_0\frac{d^2\phi}{dx^2}=e^2g\,\phi
\quad\Longrightarrow\quad
\frac{d^2\phi}{dx^2}=\frac{\phi}{\lambda^2},\qquad
\lambda=\sqrt{\frac{\varepsilon_0}{e^2g}} .$$

The solution that vanishes deep in the metal is $\phi=\phi_s e^{-x/\lambda}$. Its field at the surface has magnitude $|\phi_s|/\lambda$. For a plate charge per area $\sigma$, continuity of the displacement requires $\varepsilon_0|\phi_s|/\lambda=\sigma$, so each electrode takes a voltage $\sigma\lambda/\varepsilon_0$. Adding the barrier and two equal electrodes,

$$V=\frac{\sigma d}{\varepsilon_0\varepsilon_r}+\frac{2\sigma\lambda}{\varepsilon_0}
=\frac{\sigma d}{\varepsilon_0\varepsilon_r}\left(1+\frac{2\lambda\varepsilon_r}{d}\right).$$

Since the capacitance is $\sigma A/V$,

$$\frac{C_{\rm screen}}{C}=\frac{1}{1+2\lambda\varepsilon_r/d}.$$

For an iron-like metal, take roughly 1.5 states per eV per atom and two atoms in a cubic cell of side 0.287 nm. This gives $\lambda=0.021$ nm. Then $2\lambda\varepsilon_r/d\approx0.27$ and the factor is 0.79. The energy falls by about 21%, to 0.089 fJ.

The effect is this large although $\lambda$ is tiny, because $\lambda$ must be compared with $d/\varepsilon_r\approx0.15$ nm and not with $d$. The high permittivity makes the barrier electrically thin. On the other hand, $\lambda$ is much shorter than the spacing of the atoms, where a smooth density of states is a crude description. In this model the correction is about 20%; the factor runs from 0.75 to 0.84 as the density of states goes from 1 to 3 per eV per atom. In a real junction both the size and the sign depend on how the electron density ends at the interface, which the model does not describe. The model places the induced charge a distance $\lambda$ inside the metal. At a free-electron (jellium) surface treated self-consistently, the charge is instead centred roughly 0.08 nm outside the edge of the positive background, a shift that raises the capacitance.

As modelled here, the two corrections have opposite signs, and neither one taken separately changes the statement "roughly 0.1 fJ".

**Temperature.** The thermal fluctuation $v$ of the junction voltage has the Boltzmann weight $\exp(-Cv^2/2k_BT)$. This is a Gaussian of variance $k_BT/C$, so at 300 K

$$v_{\rm rms}=\sqrt{\frac{k_BT}{C}}=6.0\ \text{mV}.$$

This is 0.6% of the applied voltage and does not affect the estimate.

### (c) Leakage and wiring

**Leakage.** The barrier also conducts by tunnelling. Its resistance is the resistance-area product $RA$ (a single quantity, not the radius times the area) divided by the area:

$$R_{\rm leak}=\frac{RA}{A}=\frac{500\ \Omega\,\mu\text{m}^2}{1.963\times10^{-3}\ \mu\text{m}^2}=255\ \text{k}\Omega .$$

At 1 V the current is 3.93 µA. Held for $t=1$ ns, it costs

$$E_{\rm leak}=\frac{V^2t}{R_{\rm leak}}=3.93\ \text{fJ},$$

about 35 times the charging energy. The ratio of the two energies is

$$\frac{E_{\rm leak}}{CV^2}=\frac{t}{R_{\rm leak}C}
=\frac{t\,A}{RA}\,\frac{d}{\varepsilon_0\varepsilon_rA}
=\frac{t\,d}{\varepsilon_0\varepsilon_r\,RA}.$$

Both the area and the voltage have cancelled. In this model, with ideal plates (no rim field) and a constant $RA$, neither a smaller disk nor a lower voltage improves the ratio. A shorter pulse or a more resistive barrier does.

Setting the ratio to one gives two useful limits:

- With $RA=500$ Ω µm², leakage equals the charging energy after $t=\varepsilon_0\varepsilon_r\,RA/d\approx29$ ps.
- With the pulse held at 1 ns, equality needs $RA=t\,d/(\varepsilon_0\varepsilon_r)\approx1.7\times10^4$ Ω µm², about 35 times the assumed value.

Charging and leakage together come to 4.04 fJ. Integrating the circuit with a 1 kΩ driver gives 4.02 fJ. The difference arises because the driver and the 255 kΩ leak form a voltage divider, which lowers the steady current by about 0.4%.

**Wiring.** The wire has a capacitance of $0.2\ \text{fF/µm}\times10\ \text{µm}=2$ fF. Charging it to 1 V costs 2.00 fJ by the same $CV^2$ argument. A wire only 0.57 µm long already has the capacitance of the junction.

### Table of cases

All rows are for 1 V and a 1.5 nm barrier. The diameter is 50 nm except in the fourth row.

| Case | Energy (fJ) |
|---|---:|
| Bare junction, ideal plates | 0.114 |
| With rim field, uniform permittivity | 0.126 |
| With electrode screening | 0.089 |
| Radius 50 nm, ideal plates | 0.454 |
| Charging 10 µm of wire alone | 2.00 |
| Leakage alone, 1 ns | 3.93 |
| Bare junction plus leakage, 1 ns | 4.04 |

Adding the wire to the last row gives about 6.0 fJ, of which charging the junction itself is about 2%.

### Comparison with real junctions

The parameters lie in the regime of voltage-controlled CoFeB/MgO junctions, but they are rough. Four of them deserve comment.

- **Permittivity.** The value 9.8 is typical of bulk MgO. A barrier a few atomic layers thick may differ. With ideal plates $C$ changes in proportion; screening in the electrodes weakens this dependence.
- **Field.** With ideal plates the barrier field is $1\ \text{V}/1.5\ \text{nm}=6.7$ MV/cm, about two thirds of a rough breakdown field of 10 MV/cm; the screening model of part (b) would lower it to about 5.2 MV/cm. The margin is modest, and it depends on film quality and on how long the voltage is applied.
- **Resistance.** $RA$ depends very strongly on barrier thickness, and it generally falls as the bias rises. It also differs between the parallel and antiparallel magnetic states. If 500 Ω µm² is a low-bias value, the leakage at 1 V is larger than calculated here, possibly severalfold: a simple WKB barrier fitted to the same low-bias $RA$, with an effective mass of 0.2 to 0.4 electron masses, gives about 5 to 16 fJ instead of 3.93 fJ.
- **Wiring.** The length that must be charged depends on the layout of the array. At fixed capacitance per length, the wire energy is proportional to that length.

For the numbers used here, the largest omission from the bare $CV^2$ estimate is the leakage through the barrier. Including it with a bias-independent $RA$ moves the energy per pulse from 0.11 fJ to about 4 fJ before any wiring is counted. With a more resistive barrier, a shorter pulse or a longer wire, the wiring can become the larger term. The estimate of 0.1 fJ is sound as the charging energy of the bare junction, but it should not be quoted as the write energy of a cell. Nor does it show that a 1 V pulse switches the magnet: that depends on the anisotropy change produced by the field and on the magnetization dynamics, neither of which enters $CV^2$.

The numerical output below lists the inputs and results to more digits than the rough material values justify.

## Table of computed values

```
INPUTS (material values are rough)
disk diameter                     50 nm
barrier thickness                 1.5 nm
voltage                           1.0 V
relative permittivity of MgO      9.8
breakdown field                   10 MV/cm
resistance-area product           500 ohm um^2
pulse length                      1.0 ns
driver resistance                 1.0 kohm
wire capacitance per length       0.2 fF/um
wire length                       10 um
temperature                       300 K
density of states                 1.5 /eV/atom
lattice constant of electrode     0.287 nm
MAIN ESTIMATE
disk area                         1963 nm^2
capacitance                       0.1136 fF
charging energy C V^2             0.1136 fJ
same energy in eV                 709 eV
stored half                       0.0568 fJ
C V^2 if 50 nm were the radius    0.454 fJ
charge on one plate               709 electrons
barrier field                     6.67 MV/cm
field / breakdown field           0.67
CIRCUIT INTEGRATION (units of C V^2)
constant resistor: supply, heat   1.0000, 0.5000
nonlinear switch: supply, heat    1.0000, 0.5000
NEGLECTED EFFECTS
edge factor, integral equation    1.1134
edge factor, formula              1.1094
C V^2 with edge field             0.126 fJ
screening length                  0.0209 nm
screening factor, numerical       0.7858
screening factor, formula         0.7857
C V^2 with screening              0.089 fJ
leakage resistance                255 kohm
leakage current                   3.93 uA
leakage energy in the pulse       3.93 fJ
leakage / charging energy         34.6
charging + leakage, formula       4.04 fJ
charging + leakage, integrated    4.02 fJ
time when leakage = charging      28.9 ps
RA for equality in the pulse      17287 ohm um^2
thermal voltage noise             6.04 mV
wire charging energy              2.00 fJ
wire length matching junction C   0.57 um
```
